**Ehrlich-Schwoebel barrier: stable step spacing, unstable flat surface**

The program tests the claim that a barrier to descending a step edge equalises the spacing of straight steps during deposition but roughens a nominally flat surface. Here $F$ is the deposition flux, $D$ the diffusivity, $l$ the terrace width, and $\ell=a(e^{E/k_BT}-1)$ the barrier length for site spacing $a$ and barrier energy $E$. It asserts that numerical solutions of terrace diffusion reproduce the closed forms for the step fluxes, the uphill current and the island-top density, and that eigenvalues of a numerical Jacobian follow the dispersion law for step spacing. It also asserts that alternating terraces equalise under deposition and pair under removal, and that a long-wave in-phase meander grows at the predicted rate without line tension. A one-dimensional lattice simulation then shows the barrier raising the height variance of a flat surface from 0.40 to 12.55 ML² and lowering the terrace-width variance in step flow from 27.22 to 10.10 sites². The measured uphill current is near zero without tilt, rises at small tilt and falls on steep step trains. Repeating the step-train runs at a lower $D/F$, where islands nucleate more readily, gives a smaller difference in this one pair of runs: 15.04 sites² with the barrier against 21.26 sites² without it. Each simulation result comes from a single seeded run, and its sampling scatter is much larger than the last digits shown. The runs therefore support the contrast between barrier and no barrier, but a single pair at each $D/F$ doesn't establish how the benefit depends on $D/F$.

## Verification by program

```python
"""
Result under test: during deposition an Ehrlich-Schwoebel (ES) barrier equalises
the spacing of straight steps in step flow, but roughens a nominally flat surface.
Both follow from an uphill adatom current j(m) that rises with slope m near m = 0
and falls with slope on a train of steps.

Symbols: F deposition flux (ML/s), D diffusivity (nm^2/s), l terrace width (nm),
d_up   attachment length at the ascending step (reached from the lower terrace),
d_down attachment length at the descending edge (reached from the upper terrace),
ell = a (exp(E/kT) - 1), the value of d_down when only the ES barrier acts.
The surface descends towards +x; heights and densities are in monolayers (ML).
"""
import random
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded

site = 0.4            # nm
barrier = 0.15        # eV
temperature = 600.0   # K
F = 0.2               # ML/s
D = 1.0e5             # nm^2/s
l = 10.0              # nm
descent = np.exp(-barrier * charge / (boltzmann * temperature))
ell = site * (1 / descent - 1)


def terrace(width, d_up, d_down, flux, cells=400):
    """Finite-volume steady state: fluxes to both steps, density, uphill current."""
    dx = width / cells
    link = D / dx
    left, right = D / (d_up + dx / 2), D / (d_down + dx / 2)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = 2 * link
    bands[1, 0] = link + left
    bands[1, -1] = link + right
    n = solve_banded((1, 1), bands, np.full(cells, flux * dx))
    to_up, to_down = left * n[0], right * n[-1]
    wall_up, wall_down = to_up * d_up / D, to_down * d_down / D
    return to_up, to_down, n, D * (wall_down - wall_up) / width


def width_rates(widths, d_up, d_down, flux):
    """Rates of change of terrace widths in a periodic train of steps."""
    parts = [terrace(w, d_up, d_down, flux) for w in widths]
    up = np.array([p[0] for p in parts])
    down = np.array([p[1] for p in parts])
    speed = up + np.roll(down, 1)
    return np.roll(speed, -1) - speed


# Terrace fluxes and uphill current: numerical diffusion against closed forms
for d_up, d_down in [(0.0, ell), (2.0, 5.0), (6.0, 1.0)]:
    total = l + d_up + d_down
    got = terrace(l, d_up, d_down, F)
    assert np.isclose(got[0], F * l * (l / 2 + d_down) / total, rtol=1e-4)
    assert np.isclose(got[1], F * l * (l / 2 + d_up) / total, rtol=1e-4)
    assert np.isclose(got[3], F * l * (d_down - d_up) / (2 * total), rtol=1e-3)
flux_up, flux_down, density, current = terrace(l, 0.0, ell, F)

# Linear stability: eigenvalues of a numerical Jacobian against the dispersion law
count = 24
phases = 2 * np.pi * np.arange(count) / count
for d_up, d_down in [(0.0, ell), (2.0, 5.0)]:
    jacobian = np.zeros((count, count))
    shift = 1e-2
    for col in range(count):
        plus, minus = np.full(count, l), np.full(count, l)
        plus[col] += shift
        minus[col] -= shift
        jacobian[:, col] = (width_rates(plus, d_up, d_down, F)
                            - width_rates(minus, d_up, d_down, F)) / (2 * shift)
    eigen = np.linalg.eigvals(jacobian)
    contrast = (d_down**2 - d_up**2) / (l + d_up + d_down)**2
    law = -F * (1 - np.cos(phases)) * contrast + 1j * F * np.sin(phases)
    for value in law:
        assert np.min(abs(eigen - value)) < 1e-3 * F
    if d_up == 0.0:
        # Long waves: decay must equal (slope derivative of current) * k^2
        slope, dm = 1 / l, 1e-4
        dj_dm = (terrace(1 / (slope + dm), 0.0, ell, F)[3]
                 - terrace(1 / (slope - dm), 0.0, ell, F)[3]) / (2 * dm)
        longest = eigen[np.argmin(abs(eigen - law[1]))].real
        assert np.isclose(longest, dj_dm * (phases[1] / l)**2, rtol=0.015)
pair_rate = 2 * F * (ell / (l + ell))**2

# Full nonlinear evolution of alternating terraces: deposition, then removal
start = np.array([12.0, 8.0])
duration = 1 / pair_rate


def evolve(flux):
    run = solve_ivp(lambda t, w: width_rates(w, 0.0, ell, flux),
                    (0, duration), start, rtol=1e-6, atol=1e-8)
    assert run.success
    return run.y[:, -1]


deposited, removed = evolve(F), evolve(-F)
start_gap = start[0] - start[1]
assert np.isclose((deposited[0] - deposited[1]) / start_gap, np.exp(-1), rtol=0.03)
assert (removed[0] - removed[1]) / start_gap > 2
assert np.max(abs(width_rates(start, 3.0, 3.0, F))) < 1e-6

# Island top with a barrier at both edges
top_density = terrace(l, ell, ell, F)[2].mean()
bare_density = terrace(l, 0.0, 0.0, F)[2].mean()
assert np.isclose(top_density, F * l**2 / (12 * D) + F * l * ell / (2 * D), rtol=1e-4)
assert np.isclose(top_density / bare_density, 1 + 6 * ell / l, rtol=1e-4)

# In-phase meander: linearised two-dimensional diffusion, no line tension
wavelength = 500.0
k = 2 * np.pi / wavelength
ch, sh = np.cosh(k * l), np.sinh(k * l)
coef_c = -flux_up / D
coef_s = ((ell * F + flux_down) / D - coef_c * (ell * k * sh + ch)) / (ell * k * ch + sh)
meander = D * k * (coef_s - coef_c * sh - coef_s * ch)
meander_law = F * l**2 * ell * k**2 / (2 * (l + ell))
assert meander > 0 and np.isclose(meander, meander_law, rtol=0.03)


def grow(length, steps, layers, descend, ratio, seed):
    """1D solid-on-solid growth with nucleation and irreversible lateral sticking.
    ratio is D/F in site units; h(x + length) = h(x) - steps.
    Returns heights and mean uphill displacement per deposited atom (sites)."""
    rnd = random.Random(seed).random
    h = [-(x * steps // length) for x in range(length)]
    mobile, slot = [], [-1] * length
    moved, landed, goal = 0, 0, length * layers

    def freeze(x):
        i = slot[x]
        last = mobile.pop()
        if last != x:
            mobile[i] = last
            slot[last] = i
        slot[x] = -1

    def settle(x):
        top = h[x]
        xl = x - 1 if x > 0 else length - 1
        xr = x + 1 if x < length - 1 else 0
        hl = h[xl] + (steps if x == 0 else 0)
        hr = h[xr] - (steps if x == length - 1 else 0)
        if hl == top and slot[xl] >= 0:
            freeze(xl)
        if hr == top and slot[xr] >= 0:
            freeze(xr)
        if hl < top and hr < top:
            slot[x] = len(mobile)
            mobile.append(x)

    while landed < goal:
        r = rnd() * (length + 2 * ratio * len(mobile))
        if r < length:
            x = int(r)
            if slot[x] >= 0:
                freeze(x)
            h[x] += 1
            landed += 1
            settle(x)
            continue
        pick = int((r - length) / ratio)
        i = pick >> 1
        x = mobile[i]
        way = 1 if pick & 1 else -1
        y = x + way
        top = h[x]
        if 1 < x < length - 2:
            hy = h[y]
            if hy == top - 1 and h[y + way] < top:   # hop on an open terrace
                h[x] = hy
                h[y] = top
                mobile[i] = y
                slot[x] = -1
                slot[y] = i
                moved += way
                continue
        elif y < 0:
            y = length - 1
            hy = h[y] + steps
        elif y == length:
            y = 0
            hy = h[y] - steps
        else:
            hy = h[y]
        if hy < top - 1 and rnd() >= descend:        # descent refused by barrier
            continue
        freeze(x)
        h[x] -= 1
        h[y] += 1
        moved += way
        settle(y)
    return np.array(h), -moved / landed


ratio = 2.0e4        # islands nucleate readily
flow_ratio = 1.0e8   # nucleation on narrow terraces is negligible: step flow
# Flat start: height variance with and without the barrier
flat_layers = 60
rough_es = np.var(grow(300, 0, flat_layers, descent, ratio, 1)[0])
rough_free = np.var(grow(300, 0, flat_layers, 1.0, ratio, 2)[0])
assert rough_es > 2 * rough_free

# Vicinal start: variance of the number of sites at each level (terrace width),
# and number of upward steps along the descending direction (islands or mobile adatoms)
train, vicinal_layers = 100, 30


def spacing(descend, diffusion_ratio, seed):
    heights = grow(6 * train, train, vicinal_layers, descend, diffusion_ratio, seed)[0]
    widths = np.bincount(heights % train, minlength=train)
    return np.var(widths), int(np.sum(np.diff(heights) > 0))


spread_es, islands_es = spacing(descent, flow_ratio, 3)
spread_free, islands_free = spacing(1.0, flow_ratio, 4)
nucl_es, nucl_islands_es = spacing(descent, ratio, 3)
nucl_free, nucl_islands_free = spacing(1.0, ratio, 4)
assert max(islands_es, islands_free) <= 3
assert nucl_islands_es > islands_es
assert spread_es < 0.7 * spread_free

# Uphill current against tilt, from counted hops during the first layers
size, early_layers = 4800, 3
tilt_current = {}
for width in (0, 40, 12, 6, 2):
    steps = size // width if width else 0
    tilt_current[width] = grow(size, steps, early_layers, descent, ratio, 10 + width)[1]
control = grow(size, size // 12, early_layers, 1.0, ratio, 99)[1]
assert tilt_current[40] > 2 * abs(tilt_current[0])
assert tilt_current[12] > tilt_current[40]
assert tilt_current[12] > tilt_current[2] and tilt_current[6] > tilt_current[2]
assert abs(control) < tilt_current[12] / 3
# Regular lattice terrace of 6 sites; the random widths shift the mean somewhat
ell_sites = ell / site
lattice_current = (6 - 1) * ell_sites / (2 * (6 + ell_sites))
assert np.isclose(tilt_current[6], lattice_current, rtol=0.35)

print(f"site spacing a = {site:.1f} nm")
print(f"ES barrier E = {barrier:.2f} eV, temperature = {temperature:.0f} K")
print(f"flux F = {F:.1f} ML/s, diffusivity D = {D:.1e} nm^2/s")
print(f"mean terrace width l = {l:.1f} nm")
print(f"quasi-static parameter F l^2/D = {F*l**2/D:.1e} ML")
print(f"descent probability factor exp(-E/kT) = {descent:.4f}")
print(f"ES length ell = {ell:.3f} nm = {ell_sites:.2f} sites")
print(f"flux to ascending step = {flux_up:.4f} nm/s")
print(f"flux to descending edge = {flux_down:.4f} nm/s")
print(f"speed of regular step train = {flux_up+flux_down:.4f} nm/s")
print(f"mean uphill current = {current:.4f} ML nm/s")
print(f"slope derivative of current = {dj_dm:.3f} nm^2/s (ML height)")
print(f"pairing decay rate = {pair_rate:.5f} 1/s")
print(f"pairing decay time = {duration:.2f} s = {duration*F:.3f} ML")
print(f"initial alternating widths = {start[0]:.2f}, {start[1]:.2f} nm")
print(f"after one decay time, deposition = {deposited[0]:.3f}, {deposited[1]:.3f} nm")
print(f"after same time, removal = {removed[0]:.3f}, {removed[1]:.3f} nm")
print(f"island-top width = {l:.1f} nm")
print(f"island-top mean density, barrier = {top_density:.3e} ML")
print(f"island-top mean density, no barrier = {bare_density:.3e} ML")
print(f"island-top density ratio = {top_density/bare_density:.3f}")
print(f"meander wavelength = {wavelength:.0f} nm")
print(f"meander growth rate, full linear solution = {meander:.4e} 1/s")
print(f"meander growth rate, long-wave formula = {meander_law:.4e} 1/s")
print(f"D/F, flat and current runs = {ratio:.1e} sites^2/ML")
print(f"flat run: 300 sites, {flat_layers} ML")
print(f"flat height variance, barrier = {rough_es:.2f} ML^2")
print(f"flat height variance, no barrier = {rough_free:.2f} ML^2")
print(f"vicinal run: {train} steps, mean width 6 sites, {vicinal_layers} ML")
print(f"D/F, vicinal step-flow runs = {flow_ratio:.1e} sites^2/ML")
print(f"terrace-width variance, barrier = {spread_es:.2f} sites^2")
print(f"terrace-width variance, no barrier = {spread_free:.2f} sites^2")
print(f"upward steps, barrier / no barrier = {islands_es} / {islands_free}")
print(f"vicinal runs repeated at D/F = {ratio:.1e} sites^2/ML:")
print(f"  width variance, barrier = {nucl_es:.2f} sites^2")
print(f"  width variance, no barrier = {nucl_free:.2f} sites^2")
print(f"  upward steps, barrier / no barrier = {nucl_islands_es} / {nucl_islands_free}")
print(f"current runs: {size} sites, {early_layers} ML")
for width, value in tilt_current.items():
    name = f"initial width {width} sites" if width else "flat, no tilt"
    print(f"uphill displacement per atom, {name} = {value:.3f} sites")
print(f"same, width 12 sites, no barrier = {control:.3f} sites")
print(f"regular-terrace prediction, width 6 sites = {lattice_current:.3f} sites")
print("success")
```

Output:

```
site spacing a = 0.4 nm
ES barrier E = 0.15 eV, temperature = 600 K
flux F = 0.2 ML/s, diffusivity D = 1.0e+05 nm^2/s
mean terrace width l = 10.0 nm
quasi-static parameter F l^2/D = 2.0e-04 ML
descent probability factor exp(-E/kT) = 0.0550
ES length ell = 6.878 nm = 17.19 sites
flux to ascending step = 1.4075 nm/s
flux to descending edge = 0.5925 nm/s
speed of regular step train = 2.0000 nm/s
mean uphill current = 0.4075 ML nm/s
slope derivative of current = -1.661 nm^2/s (ML height)
pairing decay rate = 0.06643 1/s
pairing decay time = 15.05 s = 3.011 ML
initial alternating widths = 12.00, 8.00 nm
after one decay time, deposition = 10.731, 9.269 nm
after same time, removal = 15.717, 4.283 nm
island-top width = 10.0 nm
island-top mean density, barrier = 8.545e-05 ML
island-top mean density, no barrier = 1.667e-05 ML
island-top density ratio = 5.127
meander wavelength = 500 nm
meander growth rate, full linear solution = 6.4248e-04 1/s
meander growth rate, long-wave formula = 6.4351e-04 1/s
D/F, flat and current runs = 2.0e+04 sites^2/ML
flat run: 300 sites, 60 ML
flat height variance, barrier = 12.55 ML^2
flat height variance, no barrier = 0.40 ML^2
vicinal run: 100 steps, mean width 6 sites, 30 ML
D/F, vicinal step-flow runs = 1.0e+08 sites^2/ML
terrace-width variance, barrier = 10.10 sites^2
terrace-width variance, no barrier = 27.22 sites^2
upward steps, barrier / no barrier = 1 / 0
vicinal runs repeated at D/F = 2.0e+04 sites^2/ML:
  width variance, barrier = 15.04 sites^2
  width variance, no barrier = 21.26 sites^2
  upward steps, barrier / no barrier = 5 / 2
current runs: 4800 sites, 3 ML
uphill displacement per atom, flat, no tilt = -0.010 sites
uphill displacement per atom, initial width 40 sites = 0.909 sites
uphill displacement per atom, initial width 12 sites = 2.563 sites
uphill displacement per atom, initial width 6 sites = 2.021 sites
uphill displacement per atom, initial width 2 sites = 0.726 sites
same, width 12 sites, no barrier = -0.085 sites
regular-terrace prediction, width 6 sites = 1.853 sites
success
```
